\section*{Thermionic Current from a Two-Dimensional Electron Gas into a Metal Edge, part 1}

(Sections cited here and not found follow in the second part.)

\section*{First half: the current law}

\subsection*{Definitions and conventions}

A metal fills the half-space $x<0$. A two-dimensional electron gas lies in the plane $z=0$, fills $x>0$, and meets the metal along the line $x=0$. The current is measured per unit length of this line, which engineers call the width of the contact.

The algebra uses atomic units: $\hbar=m_e=e=1$, so Planck's constant is $h=2\pi$. Masses are in units of the free-electron mass, and a potential difference has the same number as the energy it gives an electron. The thermal energy is written
\begin{equation}
\theta=k_BT .
\end{equation}

One subband of the gas carries the current. Its degeneracy $g$ counts spin and equivalent valleys; $g=2$ for spin alone. Let $k_\perp$ be the wave number towards the metal, positive for an electron approaching it, and $k_\parallel$ the wave number along the edge. With the principal axes of the mass along these directions, the kinetic energy is
\begin{equation}
E_\perp+E_\parallel=\frac{k_\perp^2}{2m_\perp}+\frac{k_\parallel^2}{2m}.
\end{equation}
The unlabelled mass $m$ is therefore the mass along the edge.

Near the metal the subband bottom rises to a maximum, the barrier top. Its height above the metal's Fermi level is $\Phi$. This is the height the electron has to pass, so any lowering by the image force is already included. At zero bias the metal and the gas share one Fermi level, taken as the zero of energy.

\subsection*{Assumptions}

The edge is straight, so $k_\parallel$ is conserved. The gas is in equilibrium, and an electron is not scattered while it crosses the region near the top. Transmission is one for longitudinal energy above the top and zero below it. Tunnelling, quantum reflection and scattering are sized in the second half.

The states at the top that move towards the metal were all filled from the gas. Energy is conserved on the way, and without collisions the occupation is carried along the trajectory. Their occupation is therefore the Fermi function of the gas,
\begin{equation}
f=\frac{1}{1+\exp[(\Phi+E_\perp+E_\parallel)/\theta]} .
\end{equation}

\subsection*{The flux integral}

A unit area holds $g\,dk_\perp dk_\parallel/(4\pi^2)$ states in the element $dk_\perp dk_\parallel$. Each filled state carries charge of magnitude one at speed $\partial E_\perp/\partial k_\perp=k_\perp/m_\perp$ towards the edge. The one-way current per unit width is
\begin{equation}
J_0=\frac{g}{4\pi^2}\int_{-\infty}^{\infty}dk_\parallel
\int_0^\infty dk_\perp\,\frac{k_\perp}{m_\perp}\,f .
\label{flux}
\end{equation}
For $\Phi\gg\theta$ the one in the denominator of $f$ is negligible, and
\begin{equation}
f\simeq e^{-\Phi/\theta}e^{-E_\perp/\theta}e^{-E_\parallel/\theta}.
\end{equation}
The two integrations now separate. In the first, $dE_\perp=(k_\perp/m_\perp)\,dk_\perp$, so
\begin{equation}
\int_0^\infty dk_\perp\frac{k_\perp}{m_\perp}e^{-E_\perp/\theta}
=\int_0^\infty dE_\perp\,e^{-E_\perp/\theta}=\theta .
\label{long}
\end{equation}
The speed has cancelled the longitudinal density of states, and $m_\perp$ has dropped out.

The second is a Gaussian integral. Let $I=\int_{-\infty}^{\infty}e^{-ak^2}dk$. Its square, in polar coordinates, is $2\pi\int_0^\infty e^{-ar^2}r\,dr=\pi/a$, so $I=\sqrt{\pi/a}$. Here $a=1/(2m\theta)$, and
\begin{equation}
\int_{-\infty}^{\infty}dk_\parallel\,e^{-k_\parallel^2/(2m\theta)}
=\sqrt{2\pi m\theta}.
\label{trans}
\end{equation}
The product of the factors is the current law:
\begin{equation}
J_0=\frac{g\sqrt{2\pi m}}{4\pi^2}\,\theta^{3/2}e^{-\Phi/\theta}.
\label{law}
\end{equation}
Restoring the units, with $4\pi^2\to h^2$,
\begin{equation}
J_0=A_2T^{3/2}e^{-\Phi/k_BT},\qquad
A_2=\frac{g e\sqrt{2\pi m}\,k_B^{3/2}}{h^2}.
\end{equation}

One power of $T$ comes from the longitudinal motion and half a power from the single transverse direction. A bulk emitter has a second transverse direction, which supplies another half power and gives Richardson's $T^2$. The statement concerns the prefactor at fixed $\Phi$; the exponential carries most of the temperature dependence of the current.

The role of the masses was tested by integrating (\ref{flux}) numerically with the full Fermi function, at $\Phi=0.60$ eV and 500 K. For $(m_\perp,m)=(0.15,0.45)$ and $(0.45,0.15)$ the result agreed with (\ref{law}) to two parts in a million, with the mass along the edge in the formula.

\subsection*{Low barriers and degeneracy}

For $\Phi>0$ the Fermi function can be expanded as a geometric series,
\begin{equation}
f=\sum_{\ell=1}^{\infty}(-1)^{\ell+1}
e^{-\ell(\Phi+E_\perp+E_\parallel)/\theta}.
\end{equation}
Term $\ell$ is the Boltzmann integrand with $\theta$ replaced by $\theta/\ell$. The longitudinal integral gives $\theta/\ell$ and the transverse one $\sqrt{2\pi m\theta/\ell}$. Hence
\begin{align}
J_0&=\frac{g\sqrt{2\pi m}}{4\pi^2}\theta^{3/2}
\sum_{\ell=1}^{\infty}\frac{(-1)^{\ell+1}}{\ell^{3/2}}e^{-\ell\Phi/\theta}
\nonumber\\
&=\frac{g\sqrt{2\pi m}}{4\pi^2}\theta^{3/2}
\left[-\mathrm{Li}_{3/2}(-e^{-\Phi/\theta})\right],
\label{poly}
\end{align}
where $\mathrm{Li}_s(y)=\sum_\ell y^\ell/\ell^s$ is the polylogarithm. The first correction to (\ref{law}), relative to it, is $-e^{-\Phi/\theta}/2^{3/2}$.

The final series still converges at $\Phi=0$. For $\Phi<0$ it is replaced by its analytic continuation, which the next argument supplies as an integral.

\subsection*{The same current by counting modes}

Take an isotropic band whose energy $E(k)$, measured from the subband bottom at the top, rises with $k$. At fixed $k_\parallel$, the integral of $(\partial E/\partial k_\perp)\,dk_\perp$ is an integral over $E$. At each $E$ the allowed transverse wave numbers run from $-k(E)$ to $k(E)$, a range $2k(E)$. Exchanging the order of integration gives
\begin{equation}
J_0=\frac{g}{4\pi^2}\int_0^\infty dE\,2k(E)f(E)
=\frac{g}{2\pi}\int_0^\infty dE\,\frac{k(E)}{\pi}f(E).
\label{modes}
\end{equation}
The number of modes per unit width is $k/\pi$, and each carries $1/(2\pi)$ per unit energy. For a parabolic band $k=\sqrt{2mE}$. With $E=\theta u$,
\begin{equation}
J_0=\frac{g\sqrt{2m}}{2\pi^2}\theta^{3/2}
\int_0^\infty\frac{\sqrt u\,du}{1+e^{u+\Phi/\theta}} .
\end{equation}
In the Boltzmann limit the integral is $e^{-\Phi/\theta}\int_0^\infty\sqrt u\,e^{-u}du=e^{-\Phi/\theta}\sqrt\pi/2$, which returns (\ref{law}).

If the subband bottom at the top lies far below the Fermi level, $-\Phi\gg\theta$, the states up to $E=|\Phi|$ are full. Then $\int_0^{|\Phi|}\sqrt E\,dE=\tfrac23|\Phi|^{3/2}$ and
\begin{equation}
J_0\to\frac{g\sqrt{2m}}{3\pi^2}|\Phi|^{3/2}.
\end{equation}
This one-way flux no longer depends on temperature. There is then no barrier at the Fermi level, and the contact is not thermionic.

\subsection*{Why the bulk metal does not restore $T^2$}

The metal has many more modes than the gas, and one may ask whether emission from it should follow the bulk law. Consider elastic scattering at one energy, with wave amplitudes normalized to unit flux. Flux conservation makes the scattering matrix $S$ unitary: $S^\dagger S=1$. Since $S$ is square and finite for a finite number of open modes, also $SS^\dagger=1$. Its row for one outgoing channel $c$ of the gas reads
\begin{equation}
\sum_{n\,\in\,\text{metal}}|S_{cn}|^2
=1-\sum_{c'\,\in\,\text{gas}}|S_{cc'}|^2\le1 .
\label{unitary}
\end{equation}
All metal modes together fill one outgoing channel with total transmission at most one. For equal occupation of the metal modes, the flux is then bounded by the mode count of the gas. This holds even if the metal does not conserve motion along $z$, or if a rough edge mixes values of $k_\parallel$. The bound counts the modes of the gas away from the edge, which outnumber those at the barrier top. It limits the current but does not by itself give the power $3/2$; that follows from the straight edge and the step in transmission assumed above.

A lattice model gives an example: a metal strip 61 sites wide, joined to one chain at its twentieth site. Every hopping term in the Hamiltonian was $-1$ and the strip's site energies were zero. The chain's site energies were shifted so that its wave number was 1 per site at the chosen energy, 0.3. Of the strip's modes, 51 were open. Their transmissions into the chain summed to 0.8330, and this equalled the transmitted fraction of a wave sent from the chain.

\subsection*{Bias and emission velocity}

At zero bias the fluxes in the two directions cancel. Let a voltage $V$ raise the gas's Fermi level above that of the metal, with the barrier top held fixed relative to the metal. The flux from the gas then sees the height $\Phi-V$, while that from the metal still sees $\Phi$. As long as $\Phi-V\gg\theta$,
\begin{equation}
J(V)=J_0e^{V/\theta}-J_0=J_0\left(e^{V/\theta}-1\right).
\label{bias}
\end{equation}
In a real contact the bias changes the field and so the image lowering, which this expression leaves out.

For an isotropic mass, the equilibrium density at the top, counting both directions of motion, is
\begin{equation}
n_t=\frac{g}{4\pi^2}(2\pi m\theta)e^{-\Phi/\theta}
=\frac{gm\theta}{2\pi}e^{-\Phi/\theta}.
\end{equation}
Dividing (\ref{law}) by this gives the emission velocity
\begin{equation}
v_R=\frac{J_0}{n_t}
=\frac{\sqrt{2\pi m}\,\theta^{3/2}}{4\pi^2}\frac{2\pi}{m\theta}
=\sqrt{\frac{\theta}{2\pi m}} .
\label{vr}
\end{equation}
It has the same form as in a bulk semiconductor, because the extra transverse direction multiplies flux and density alike.

\subsection*{From one subband to Richardson's law}

Let the gas be a well of thickness $L$ with hard walls. Its levels above the bulk band edge are $\epsilon_n=\pi^2n^2/(2mL^2)$, $n=1,2,\dots$. Let $\Phi_3$ be the height of the band edge, without confinement energy, at the top. Subband $n$ has barrier $\Phi_3+\epsilon_n$, and the currents add:
\begin{equation}
J_{\rm all}=\frac{g\sqrt{2\pi m}}{4\pi^2}\theta^{3/2}e^{-\Phi_3/\theta}
\sum_{n=1}^{\infty}e^{-\epsilon_n/\theta}.
\end{equation}
Define the thermal wavelength $\lambda=\sqrt{2\pi/(m\theta)}$. Then $\epsilon_n/\theta=\pi n^2\lambda^2/(4L^2)$. For $L\gg\lambda$ the sum over positive $n$ is half the sum over all integers, less half the $n=0$ term. The sum over all integers tends to a Gaussian integral, of value $2L/\lambda$. Therefore
\begin{equation}
\sum_{n=1}^{\infty}e^{-\epsilon_n/\theta}\simeq\frac{L}{\lambda}-\frac12 .
\label{sum}
\end{equation}
Keeping the leading term and dividing by $L$ gives the current per unit area,
\begin{equation}
\frac{J_{\rm all}}{L}\to
\frac{g\sqrt{2\pi m}}{4\pi^2}\theta^{3/2}\sqrt{\frac{m\theta}{2\pi}}\,
e^{-\Phi_3/\theta}
=\frac{gm\theta^2}{4\pi^2}e^{-\Phi_3/\theta},
\label{rich}
\end{equation}
which is Richardson's law. The $T^{3/2}$ prefactor thus belongs to a channel with one thermally occupied parabolic subband and the step in transmission assumed above.

\section*{Second half: a gallium nitride edge contact}

\subsection*{Symbols and results carried over}

Atomic units are kept in the algebra. The thermal energy is $\theta=k_BT$, $m$ is the in-plane mass, now isotropic, $g$ the degeneracy and $\Phi$ the height of the barrier top above the metal's Fermi level. For $\Phi\gg\theta$, unit transmission above the top and none below it,
\begin{equation}
J_0=\frac{g\sqrt{2\pi m}}{4\pi^2}\theta^{3/2}e^{-\Phi/\theta},
\qquad v_R=\sqrt{\frac{\theta}{2\pi m}},
\end{equation}
where $v_R$ is the emission velocity. The thermal wavelength is $\lambda=\sqrt{2\pi/(m\theta)}$.

\subsection*{The example and its current}

A metal touches the side of a GaN quantum well between AlN barriers at 500 K. The parameters are rough: $m=0.20$, $g=2$, relative permittivity 9, well width $L=3$ nm and $\Phi=0.60$ eV. The sheet density is $10^{12}$ cm$^{-2}$, as for a partly depleted channel.

The thermal energy is 0.04309 eV, and $A_2=0.04006$ mA/(mm K$^{3/2}$). With $500^{3/2}=11180$, the prefactor is $0.04006\times11180=447.9$ mA/mm. The Boltzmann factor is $e^{-0.60/0.04309}=8.96\times10^{-7}$. Hence
\begin{equation}
J_0=447.9\times8.96\times10^{-7}
=4.01\times10^{-4}\ \text{mA/mm}=0.401\ \mu\text{A/mm}.
\end{equation}
Direct integration over wave vectors gives the same value. At 0.10 V forward bias and fixed barrier, the factor $e^{0.10/0.04309}-1=9.18$ gives a net current of $3.69\times10^{-3}$ mA/mm. At 300 K, with $\Phi$ held fixed, $J_0$ falls to $1.73\times10^{-8}$ mA/mm.

If Richardson's bulk density, 5.38 A/cm$^2$ for the same $\Phi$, is multiplied by the well width, the current comes out too small by $\lambda/L=2.485$. The wavelength is $\lambda=7.45$ nm, larger than the well.

For one parabolic subband, a straight edge and a step in transmission at the barrier top, the thermionic current has a $T^{3/2}$ prefactor, and in the gallium nitride example it is 0.401 $\mu$A/mm at 500 K. It remains to see what a temperature plot would show, and how much tunnelling, reflection, scattering and band shape change this ideal current.
